# Ewald energy of a periodic charge in anisotropic dielectrics and 4H-SiC

Suppose a charged vacancy in 4H-SiC is modelled in a supercell that repeats in all three directions. The crystal then contains a whole lattice of charged vacancies, and a uniform background of opposite charge keeps the energy per cell finite. One wants the energy of a single vacancy in an infinite crystal, so the electrostatic energy of the lattice and background has to be found and removed. The crystal screens this interaction, but with different strengths along and across its hexagonal axis. One therefore needs the lattice energy of a point charge in a medium whose dielectric constant is a tensor.

Let a charge $q$ sit at every vector $\mathbf R$ of a lattice with cell volume $V$. The medium is homogeneous and linear, with a symmetric, positive definite relative dielectric tensor $\varepsilon$. The tensor is static if the ions relax around the charge, and electronic if they are clamped. With the displacement field $\mathbf D=-\varepsilon_0\,\varepsilon\nabla\phi$, Gauss's law for the charges and the background reads

$$\varepsilon_0\nabla\cdot(\varepsilon\nabla\phi)=-q\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1V\Big].$$

We require $\phi$ to be periodic, which excludes a macroscopic field, and choose its cell mean to be zero. This choice does not affect the energy, because the cell is neutral.

The work needed to assemble a free charge density $\rho$ in a linear medium is $\frac12\int\rho\phi\,d^3r$. The background contributes $-(q/2V)\int_V\phi\,d^3r=0$, so $\frac12q\phi(0)$ remains. This is infinite, because it contains the energy of a point charge in its own field. An isolated charge in the same medium has the same infinity. To subtract the two safely, give both charges the same small spread. The difference $\phi-\phi_{\rm iso}$ has no point source at the origin and is smooth there, so the spread can be shrunk to zero. The energy per cell relative to the isolated charge is

$$E=\frac q2\lim_{\mathbf r\to0}\big[\phi(\mathbf r)-\phi_{\rm iso}(\mathbf r)\big]=\frac{q^2}{8\pi\varepsilon_0}\,v,\qquad v=\lim_{\mathbf r\to0}\big[u-u_{\rm iso}\big],$$

where $\phi=qu/(4\pi\varepsilon_0)$. The quantity $v$ is an inverse length, and $u$ obeys $\nabla\cdot(\varepsilon\nabla u)=-4\pi[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-1/V]$.

The isolated potential follows from a change of coordinates, $\mathbf r=\varepsilon^{1/2}\mathbf x$. Then $\nabla_{\mathbf r}=\varepsilon^{-1/2}\nabla_{\mathbf x}$, so $\nabla\cdot\varepsilon\nabla$ becomes the ordinary Laplacian $\nabla_{\mathbf x}^2$. The volume element is $d^3r=\sqrt{\det\varepsilon}\,d^3x$, so $\delta(\mathbf r)=\delta(\mathbf x)/\sqrt{\det\varepsilon}$. What remains is the vacuum problem with a reduced charge, and

$$u_{\rm iso}(\mathbf r)=\frac1{\sqrt{\det\varepsilon}\;s},\qquad s=|\mathbf x|=\sqrt{\mathbf r\cdot\varepsilon^{-1}\mathbf r}.$$

The equipotentials are ellipsoids, longest in the direction of strongest screening. At a given distance the potential is therefore higher along the strongly screened axis than across it. On a principal axis, the dielectric constant of that axis cancels between $s$ and the determinant, so the potential there depends only on the other two constants.

For the periodic potential write $u=\sum_{\mathbf G}u_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$. The differential operator multiplies each component by $-\mathbf G\cdot\varepsilon\mathbf G$, and the lattice of delta functions has the coefficient $1/V$ for every $\mathbf G$. Hence

$$u_{\mathbf G}=\frac{4\pi}{V\,\mathbf G\cdot\varepsilon\mathbf G}\quad(\mathbf G\ne0),\qquad u_0=0.$$

This series converges too slowly to be summed near the charge. Following Ewald, we split the potential of each charge with a parameter $\eta>0$:

$$\frac1s=\frac{\operatorname{erfc}(\eta s)}s+\frac{\operatorname{erf}(\eta s)}s.$$

The first part decays fast in real space. The second is smooth, and its Fourier transform decays fast. To find that transform, use $\nabla^2f=x^{-1}(xf)''$ in the scaled coordinates:

$$\nabla_{\mathbf x}^2\frac{\operatorname{erf}(\eta x)}x=\frac1x\frac{d}{dx}\Big(\frac{2\eta}{\sqrt\pi}e^{-\eta^2x^2}\Big)=-4\pi\,\frac{\eta^3}{\pi^{3/2}}e^{-\eta^2x^2}.$$

The smooth part is thus the potential of a normalized Gaussian charge, whose transform is $e^{-k^2/4\eta^2}$. The transform of the potential is $4\pi e^{-k^2/4\eta^2}/k^2$. Since $\mathbf G\cdot\mathbf r=(\varepsilon^{1/2}\mathbf G)\cdot\mathbf x$, the scaled wave vector is $\mathbf k=\varepsilon^{1/2}\mathbf G$, and $k^2=\mathbf G\cdot\varepsilon\mathbf G$. The factor $\sqrt{\det\varepsilon}$ from the volume element cancels the one in $u_{\rm iso}$. The periodic potential is therefore

$$u(\mathbf r)=\sum_{\mathbf R}\frac{\operatorname{erfc}(\eta s_{\mathbf r-\mathbf R})}{\sqrt{\det\varepsilon}\,s_{\mathbf r-\mathbf R}}+\frac{4\pi}V\sum_{\mathbf G\ne0}\frac{e^{-\mathbf G\cdot\varepsilon\mathbf G/4\eta^2}}{\mathbf G\cdot\varepsilon\mathbf G}e^{i\mathbf G\cdot\mathbf r}+C.$$

For each $\mathbf G\ne0$ the two sums together give the required $u_{\mathbf G}$. The constant $C$ restores the zero mean. The reciprocal sum has no mean, but the real-space sum has

$$\frac1V\int\frac{\operatorname{erfc}(\eta x)}x\,d^3x=\frac{4\pi}V\int_0^\infty x\operatorname{erfc}(\eta x)\,dx=\frac{4\pi}V\,\frac{\eta}{\sqrt\pi}\int_0^\infty x^2e^{-\eta^2x^2}dx=\frac{\pi}{V\eta^2}.$$

The middle step is an integration by parts, and the last integral is $\sqrt\pi/(4\eta^3)$. Hence $C=-\pi/(V\eta^2)$.

Now let $\mathbf r\to0$ and subtract $u_{\rm iso}$. The term $\mathbf R=0$ leaves $-\operatorname{erf}(\eta s)/(\sqrt{\det\varepsilon}\,s)$. Because $\operatorname{erf}(\eta s)\simeq2\eta s/\sqrt\pi$, this tends to a limit that does not depend on the direction of approach. The result is

$$v=\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(\eta s_{\mathbf R})}{\sqrt{\det\varepsilon}\,s_{\mathbf R}}+\frac{4\pi}V\sum_{\mathbf G\ne0}\frac{e^{-\mathbf G\cdot\varepsilon\mathbf G/4\eta^2}}{\mathbf G\cdot\varepsilon\mathbf G}-\frac\pi{V\eta^2}-\frac{2\eta}{\sqrt{\pi\det\varepsilon}}.$$

The derivation holds for any $\eta>0$, so the sum cannot depend on $\eta$, although each term does. A further test avoids the splitting. Spherical Gaussian charges are placed in a triclinic cell with a full tensor, their periodic and isolated energies are computed in plane waves, and the width is extrapolated to zero. This gives $v=-0.6964713$ in inverse units of length, against $-0.6964712$ from the Ewald formula.

The extrapolation is needed because a spread charge has a different image energy, and the difference matters for real defects too. Near the origin $w=u-u_{\rm iso}$ is even in $\mathbf r$, so $w\simeq v+\frac12\mathbf r\cdot H\mathbf r$. The background, now its only source there, fixes $\operatorname{Tr}(\varepsilon H)=4\pi/V$. A compact density $\rho$ with total charge $q$ has the image energy $(8\pi\varepsilon_0)^{-1}\iint\rho(\mathbf r)\rho(\mathbf r')w(\mathbf r-\mathbf r')$. Let its dipole moment be $\mathbf p$ and its second moments $Q_{ij}=\int\rho\,r_ir_j\,d^3r$. Expanding the square in $w$ gives $2q\operatorname{Tr}(QH)-2\mathbf p\cdot H\mathbf p$, so

$$E_\rho\simeq\frac1{8\pi\varepsilon_0}\big[q^2v+q\operatorname{Tr}(QH)-\mathbf p\cdot H\mathbf p\big].$$

For a fixed cell shape and a fixed density, $v$ scales as $V^{-1/3}$ and $H$ as $V^{-1}$. The point-charge term therefore dominates in large cells, provided that the cell shape does not make $v$ vanish.

The change of coordinates also simplifies the result itself. It maps the lattice onto one with vectors $\varepsilon^{-1/2}\mathbf R$ and volume $V'=V/\sqrt{\det\varepsilon}$. Every term of $v$ then becomes $1/\sqrt{\det\varepsilon}$ times the corresponding vacuum term of the new lattice; in the second and third terms this follows from $1/V=1/(V'\sqrt{\det\varepsilon})$. The vacuum value is an inverse length and can be written as $-\alpha/V'^{1/3}$, with a Madelung constant $\alpha$ that depends on shape alone. Collecting the powers, $(\det\varepsilon)^{-1/2}(\det\varepsilon)^{1/6}=(\det\varepsilon)^{-1/3}$, so

$$v=-\frac{\alpha'}{(\det\varepsilon)^{1/3}V^{1/3}},$$

where $\alpha'$ belongs to the rescaled lattice. The screening thus enters in two ways: as the geometric mean of the principal dielectric constants, and as a distortion of the cell.

In 4H-SiC the hexagonal axis $c$ has at least threefold rotational symmetry. The ellipse that represents the in-plane part of $\varepsilon$ must map onto itself under a rotation by $120^\circ$, so it is a circle. The pair $(\varepsilon_{xz},\varepsilon_{yz})$ rotates like an in-plane vector, so it must vanish. With $z$ along $c$, the tensor is $\operatorname{diag}(\varepsilon_\perp,\varepsilon_\perp,\varepsilon_\parallel)$. For a hexagonal supercell with edges $a_s$ and $c_s$, the rescaled edges are $a_s/\sqrt{\varepsilon_\perp}$ and $c_s/\sqrt{\varepsilon_\parallel}$. Therefore

$$E=-\frac{q^2\,\alpha(\gamma')}{8\pi\varepsilon_0\,\bar\varepsilon\,V^{1/3}},\qquad\bar\varepsilon=(\varepsilon_\perp^2\varepsilon_\parallel)^{1/3},\qquad\gamma'=\frac{c_s}{a_s}\sqrt{\frac{\varepsilon_\perp}{\varepsilon_\parallel}},$$

with $\alpha(\gamma')$ the constant of an isotropic hexagonal lattice of axial ratio $\gamma'$. Stronger screening along $c$ makes the cell act as if it were shorter.

For this geometry the reciprocal series can be summed along $z$, which shows how the energy depends on the cell height. Write $\mathbf G=(\mathbf g,2\pi n/c_s)$ and let $A=\sqrt3a_s^2/2$ be the base area, so that $V=Ac_s$. The terms with $\mathbf g=0$ give

$$\frac{4\pi}{Ac_s}\,2\sum_{n=1}^\infty\frac{c_s^2}{4\pi^2n^2\varepsilon_\parallel}=\frac{2c_s}{\pi A\varepsilon_\parallel}\,\frac{\pi^2}6=\frac{\pi c_s}{3A\varepsilon_\parallel}.$$

For $\mathbf g\ne0$ set $\kappa=g\sqrt{\varepsilon_\perp/\varepsilon_\parallel}$. With $\sum_n1/(n^2+b^2)=(\pi/b)\coth\pi b$ and $b=\kappa c_s/2\pi$,

$$\frac{4\pi}{Ac_s}\sum_n\frac1{\varepsilon_\perp g^2+\varepsilon_\parallel(2\pi n/c_s)^2}=\frac{2\pi}{A\varepsilon_\parallel\kappa}\coth\frac{\kappa c_s}2=\frac{2\pi}{A\sqrt{\varepsilon_\perp\varepsilon_\parallel}\,g}\Big[1+\frac2{e^{\kappa c_s}-1}\Big].$$

The last form uses $\varepsilon_\parallel\kappa=g\sqrt{\varepsilon_\perp\varepsilon_\parallel}$. The 1 in the bracket gives a sum over $\mathbf g$ that diverges at the charge, and here the isolated potential has to be subtracted. At an in-plane distance $d$ we have $s=d/\sqrt{\varepsilon_\perp}$, so $u_{\rm iso}=1/(\sqrt{\varepsilon_\perp\varepsilon_\parallel}\,d)$, with the same dielectric factor. What remains is a property of one triangular layer of charges in a planar background:

$$\lim_{\mathbf d\to0}\Big[\frac{2\pi}A\sum_{\mathbf g\ne0}\frac{e^{i\mathbf g\cdot\mathbf d}}g-\frac1d\Big]=-\frac M{\sqrt A}.$$

The constant $M$ comes from a two-dimensional Ewald sum. Write $\operatorname{erf}(\eta d)/d=(2/\sqrt\pi)\int_0^\eta e^{-t^2d^2}dt$ and transform the Gaussian in the plane, which gives $(\pi/t^2)e^{-g^2/4t^2}$. With $p=1/t$ the transform becomes $2\sqrt\pi\int_{1/\eta}^\infty e^{-g^2p^2/4}dp=(2\pi/g)\operatorname{erfc}(g/2\eta)$. The short-range part has the mean $(2\pi/A)\int_0^\infty\operatorname{erfc}(\eta d)\,dd=2\sqrt\pi/(A\eta)$, and the self term is $-2\eta/\sqrt\pi$ as before. With $\mathbf R$ now running over the vectors of the layer,

$$-\frac M{\sqrt A}=\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(\eta R)}R+\frac{2\pi}A\sum_{\mathbf g\ne0}\frac{\operatorname{erfc}(g/2\eta)}g-\frac{2\sqrt\pi}{A\eta}-\frac{2\eta}{\sqrt\pi},$$

which gives $M=3.921032$. The uniaxial result is then

$$v=\frac{\pi c_s}{3A\varepsilon_\parallel}-\frac M{\sqrt{\varepsilon_\perp\varepsilon_\parallel A}}+\frac{4\pi}{A\sqrt{\varepsilon_\perp\varepsilon_\parallel}}\sum_{\mathbf g\ne0}\frac1{g(e^{\kappa c_s}-1)}.$$

The first term is the energy of uniformly charged sheets in the background between them. The field there points along $c$, so $\varepsilon_\parallel$ alone screens it. The second term accounts for the concentration of each sheet's charge into points. The third comes from the in-plane structure of the neighbouring layers, which fades exponentially with their distance.

In a tall cell the third term is negligible, and $v$ grows linearly with $c_s$ at fixed $a_s$. Making a cell longer in one direction alone therefore does not lead to the isolated charge. It also changes the sign of the energy. Equating the first two terms gives $c_s\sqrt{\varepsilon_\perp/\varepsilon_\parallel}=(3M/\pi)\sqrt A$, or

$$\gamma'_0\simeq\frac{3M}\pi\Big(\frac{\sqrt3}2\Big)^{1/2}=3.484,$$

in agreement with the full formula, which vanishes at 3.48447. (It vanishes once more for a very flat cell, at $\gamma'=0.221$, where the third term is not negligible.) At the zero for tall cells, the image potential vanishes at the site of the charge because two contributions cancel. It does not vanish identically around that site, since $\operatorname{Tr}(\varepsilon H)=4\pi/V$ is not zero. The terms due to the spread of the defect charge then become the leading ones, unless they happen to cancel as well. This is possible for an elongated charge, because the components of $H$ along and across the axis have opposite signs here.

For a numerical case take rough two-figure inputs for 4H-SiC: $a=3.1$ Å, $c=10$ Å, $\varepsilon_\perp=9.7$ and $\varepsilon_\parallel=10$, the last two being static values. The charge is $+2e$. With $e^2/(4\pi\varepsilon_0)=14.39965$ eV Å, the energy is $E=\frac12\cdot4\cdot14.39965\,v=28.799\,v$ in eV, with $v$ in Å$^{-1}$.

A $6\times6\times2$ supercell has 576 atoms, $a_s=18.6$ Å, $c_s=20$ Å and $V=5992$ Å$^3$. With $\eta=0.3055$ Å$^{-1}$ the four Ewald terms, in the order of the formula, are

$$v=0.000396+0.000479-0.005619-0.011237=-0.01598\ \text{Å}^{-1}.$$

Raising $\eta$ by half changes every term but not the sum. The layer formula gives $0.00699-0.02300+0.00003$, again $-0.01598$ Å$^{-1}$. By the third route, $\gamma'=1.0753\sqrt{0.97}=1.059$ and $\alpha=2.844$, and with $\bar\varepsilon=9.799$ the energy is the same. The result is $E=-0.46$ eV. In the point-charge model the supercell energy is too low by this amount, so the lattice correction to be added is $-E=+0.46$ eV.

A $4\times4\times4$ supercell has nearly as many atoms, 512, but a much taller shape, with $\gamma'=3.177$. Its sheet and layer terms are $0.03146$ and $-0.03450$ Å$^{-1}$, which leaves $v=-0.00304$ Å$^{-1}$ and $E=-88$ meV. The small value reflects the nearby sign change, not weak interaction between the charges: the lateral images are only 12.4 Å away, closer than in the first cell. In the $4\times4\times5$ cell the layer term is unchanged, the sheet term has grown by the factor $5/4$ to $0.03932$ Å$^{-1}$, and $E=+139$ meV. The lattice correction is now negative.

How much does the anisotropy matter when the two dielectric constants differ by only 3%? Replace the tensor by the scalar $\bar\varepsilon$ and keep the real cell. The error relative to the tensor result is then due to the unscaled shape alone. It is 0.7 meV in the $6\times6\times2$ cell, or 0.14% of $|E|$, but 13.5 meV in the $4\times4\times4$ cell, or 15%. The layer formula shows why. The replacement multiplies the sheet term by $\varepsilon_\parallel/\bar\varepsilon=1.0205$ and the layer term by $\sqrt{\varepsilon_\perp\varepsilon_\parallel}/\bar\varepsilon=1.0051$. For the $4\times4\times4$ cell this gives

$$0.03146\times1.0205-0.03450\times1.0051\simeq-0.00257\ \text{Å}^{-1},$$

or about $-74$ meV. Two small and unequal changes have been magnified by the cancellation. In the compact cell the shape matters little, because $\alpha$ has its maximum, 2.861, at the nearby ratio $\gamma'=0.928$ and is stationary there. The arithmetic mean $(2\varepsilon_\perp+\varepsilon_\parallel)/3=9.800$ hardly differs from $\bar\varepsilon$ here, and it leads to nearly the same errors.

The cancellation magnifies errors in the inputs as well. A change of 1% in the sheet term of the $4\times4\times4$ cell shifts $E$ by 9 meV, about a tenth of its value. With two-figure inputs, that energy is therefore known only coarsely. The error of the scalar replacement is uncertain too, because it depends on the small difference between $\varepsilon_\parallel$ and $\varepsilon_\perp$, which is comparable to the rounding of the inputs. The errors quoted above compare the formulas at fixed inputs and are not precise predictions for the real crystal. With $a=3.073$ Å, $c=10.053$ Å and the pair $\varepsilon_\perp=9.76$, $\varepsilon_\parallel=10.32$, which is also quoted for 4H-SiC and differs by about 6%, the error of the scalar replacement grows to 1.3 meV (0.3%) in the $6\times6\times2$ cell and to 25 meV (29%) in the $4\times4\times4$ cell. A compact cell is the safer choice for this correction.

The formula covers the interaction of point charges in a homogeneous linear medium. It applies to a defect if its charge is localized well inside the cell and if the distance between images is large enough for macroscopic screening to hold. A charge spread over much of the cell violates the first condition, and the expansion in moments then fails too. The alignment of the electrostatic potential between the defective and the perfect crystal is a separate correction. It is not contained in $E$.

## Numbers as computed

```
e^2/(4 pi eps0) = 14.39965 eV angstrom
inputs: a = 3.1 angstrom, c = 10.0 angstrom, charge = 2 e
inputs: eps_perp = 9.7, eps_par = 10.0 (dimensionless)
geometric mean eps = 9.79899, arithmetic = 9.80000
triangular-layer constant M = 3.921032
largest alpha = 2.860710 at gamma' = 0.9284
alpha = 0 at gamma' = 3.48447
sign change at c_s/a_s = 3.53795
triclinic test: v Ewald = -0.6964712, Gaussian = -0.6964713 (1/length)
6x6x2 cell, Ewald terms of v in 1/angstrom:
 eta = 0.305471 1/angstrom
  real = 0.00039637, reciprocal = 0.00047945
  background = -0.00561854, self = -0.01123708
  sum v = -0.01597980
 eta = 0.458207 1/angstrom
  real = 0.00000400, reciprocal = 0.00336895
  background = -0.00249713, self = -0.01685561
  sum v = -0.01597980
6x6x2 cell: 576 atoms, V = 5992.20 angstrom^3
 a_s = 18.6 angstrom, c_s = 20.0 angstrom
 c_s/a_s = 1.07527, gamma' = 1.05902, alpha = 2.844120
 sheet = 0.00699040, layer = -0.02300044 1/angstrom
 interlayer = 3.024e-05, v = -0.01597980 1/angstrom
 E = -460.207 meV, correction -E = 460.207 meV
 isotropic E: arithmetic -459.494, geometric -459.541 meV
 their errors: 0.713, 0.665 meV
4x4x4 cell: 512 atoms, V = 5326.40 angstrom^3
 a_s = 12.4 angstrom, c_s = 40.0 angstrom
 c_s/a_s = 3.22581, gamma' = 3.17705, alpha = 0.520895
 sheet = 0.03145680, layer = -0.03450067 1/angstrom
 interlayer = 9.590e-12, v = -0.00304386 1/angstrom
 E = -87.661 meV, correction -E = 87.661 meV
 isotropic E: arithmetic -74.126, geometric -74.134 meV
 their errors: 13.535, 13.527 meV
4x4x5 cell: 640 atoms, V = 6658.00 angstrom^3
 a_s = 12.4 angstrom, c_s = 50.0 angstrom
 c_s/a_s = 4.03226, gamma' = 3.97131, alpha = -0.888601
 sheet = 0.03932101, layer = -0.03450067 1/angstrom
 interlayer = 3.014e-14, v = 0.00482034 1/angstrom
 E = 138.822 meV, correction -E = -138.822 meV
 isotropic E: arithmetic 156.979, geometric 156.996 meV
 their errors: 18.157, 18.173 meV
```
